# Critical Thickness for Channel Cracking of a Tensile Film

## The situation

A GaAs layer grown on a silicon wafer can leave the reactor crossed by long straight cracks. GaAs contracts more than silicon on cooling, but the thick wafer prevents it from doing so, and the layer is left in tension. A crack that starts at a flaw can run along the film as a channel, with its depth set by the film thickness. Thin layers survive the same stress, so we ask which thickness separates the two cases.

Let a film of thickness $h$ be bonded to a much thicker substrate and carry a uniform tension $\sigma$, equal in all in-plane directions. Take $x$ as depth below the free surface, $y$ as the direction across the crack and $s$ as the direction along the channel. The crack occupies $y=0$, $0<x<h$. Let $\Gamma$ be the energy needed per unit area of crack, both new faces together. The result will be

$$h_c=\frac{\Gamma E'}{Z\sigma^2},$$

where $E'$ is the film's plane-strain modulus and $Z$ a pure number. We assume linear elasticity, slow growth, an isolated channel much longer than $h$, no debonding, no plastic flow and, at first, an uncracked substrate.

## Energy released by a long channel

Far behind the front of a long channel, the film is cracked and its fields do not vary with $s$. Far ahead it is intact. When the front advances by $dl$ without changing shape, its own energy is unchanged. The net effect is that a slice $dl$ of intact film becomes a slice of cracked film. If $W$ is the elastic energy lost per unit length of channel, and $G$ the energy released per unit crack area, then

$$G\,h\,dl=W\,dl,\qquad G=\frac{W}{h}.$$

The complicated field at the front is not needed.

To find $W$, cut the intact film along the crack plane, but hold the faces with the traction $\sigma$ that acted there before. Nothing moves. Now reduce the traction to $(1-\lambda)\sigma$, with $\lambda$ rising from 0 to 1. By linearity the opening is $\lambda\delta(x)$, where $\delta$ is the final opening. The work delivered to the agent holding the faces is

$$W=\int_0^h\!dx\int_0^1(1-\lambda)\sigma\,\delta(x)\,d\lambda
=\frac{\sigma}{2}\int_0^h\delta(x)\,dx,$$

because $\int_0^1(1-\lambda)d\lambda=1/2$. Distant boundaries are held and do no work, so $W$ is the loss of elastic energy.

The initial tension along $s$ does not appear. The strain added by opening has no component along $s$, since the slices cannot lengthen relative to one another. That tension therefore does no work.

For fixed elastic contrast between film and substrate, $h$ is the only length in the opening problem. Displacements are linear in $\sigma$ and, if all moduli are scaled together, inverse in $E'$. Hence

$$\delta(x)=\frac{\sigma h}{E'}\,d(x/h),\qquad
W=Z\frac{\sigma^2h^2}{E'},\qquad Z=\frac12\int_0^1d(\eta)\,d\eta,$$

with $\eta=x/h$ and $d$ a dimensionless profile. Dividing by $h$ gives $G=Z\sigma^2h/E'$. A long channel can advance when $G\ge\Gamma$, and equality gives $h_c$.

The physical reason for a critical thickness is now visible. Per unit channel length, the energy released grows as $h^2$, but the cost $\Gamma h$ grows as $h$. Below $h_c$ the cost is larger. Above it a long channel can run, but a flaw is still needed to start one.

## The opening problem for equal solids

We now find $Z$ when film and substrate are isotropic with equal elastic constants. Then $E'=E/(1-\nu^2)=2\mu/(1-\nu)$, with $E$ Young's modulus, $\nu$ Poisson's ratio and $\mu$ the shear modulus. We build the crack from infinitesimal opening steps, or dislocations.

**A step in a full plane.** Let $\varphi$ be harmonic for $y>0$, and write $H=\varphi_y$, where subscripts on $\varphi$ and $H$ denote derivatives. Consider

$$\sigma_{yy}=H-yH_y,\quad \sigma_{xx}=H+yH_y,\quad \sigma_{xy}=-yH_x.$$

The forces balance:

$$\partial_x\sigma_{xx}+\partial_y\sigma_{xy}=H_x+yH_{xy}-H_x-yH_{xy}=0,$$
$$\partial_x\sigma_{xy}+\partial_y\sigma_{yy}=-y(H_{xx}+H_{yy})=0.$$

The sum $\sigma_{xx}+\sigma_{yy}=2H$ is harmonic, which is the plane compatibility condition. Hooke's law in plane strain gives

$$2\mu\,\partial_yu_y=\sigma_{yy}-\nu(\sigma_{xx}+\sigma_{yy})=(1-2\nu)H-yH_y,$$

which integrates to $2\mu u_y=2(1-\nu)\varphi-yH$. On $y=0^+$ this is $u_y=2\varphi/E'$.

For a step ending at depth $t$, put $\xi=x-t$ and choose $\varphi=D\theta$, where $\theta$ is the polar angle of the point $(\xi,y)$. Then $H=D\xi/(\xi^2+y^2)$. On $y=0^+$, $\theta=0$ for $x>t$ and $\theta=\pi$ for $x<t$. The upper face is thus displaced by $2\pi D/E'$ for $x<t$. The lower face moves oppositely by mirror symmetry, so the opening is

$$b=\frac{4\pi D}{E'},\qquad D=\frac{E'b}{4\pi}.$$

Differentiating $H$ gives the stresses needed below:

$$\sigma_{xx}=D\frac{\xi(\xi^2-y^2)}{(\xi^2+y^2)^2},\qquad
\sigma_{xy}=D\frac{y(\xi^2-y^2)}{(\xi^2+y^2)^2},$$

and $\sigma_{yy}=D/\xi$ on $y=0$.

**The free surface.** At $x=0$ both $\sigma_{xx}$ and $\sigma_{xy}$ must vanish. Subtract the field of an equal step ending at $x=-t$. On the surface the two values of $\xi$ are $-t$ and $t$. The shear is even in $\xi$ and cancels. The normal stress is odd and leaves

$$-2Dt\frac{t^2-y^2}{(t^2+y^2)^2}.$$

To remove it, use the same type of solution with $x$ and $y$ exchanged:

$$\sigma_{xx}=Q-xQ_x,\quad \sigma_{yy}=Q+xQ_x,\quad \sigma_{xy}=-xQ_y.$$

At $x=0$ it has no shear and has normal stress $Q$. The required harmonic function is

$$Q=2Dt\,\mathrm{Re}\frac1{(x+t+iy)^2}.$$

It is regular in the solid and adds no opening. On the crack line $Q=2Dt/(x+t)^2$ and $Q_x=-4Dt/(x+t)^3$. Adding step, image and correction gives $\sigma_{yy}=DK(x,t)$, with

$$K(x,t)=\frac1{x-t}-\frac1{x+t}+\frac{2t}{(x+t)^2}-\frac{4xt}{(x+t)^3}.$$

**The crack.** For a crack of depth $a\le h$, let $b(t)=-d\delta/dt$ now denote the density of steps. Then $\delta(x)=\int_x^ab(t)dt$. The faces are free when the added stress cancels the film tension:

$$\frac{E'}{4\pi}\,\mathrm{P}\!\!\int_0^a b(t)K(x,t)\,dt=-\sigma,\qquad 0<x<a.$$

P denotes the principal value. The unstressed substrate does not alter this equation, because the crack lies wholly in the film and the elastic constants are equal.

## The number Z

A related case can be solved by hand. Put a crack $-a<x<a$ in an infinite plane, where only the term $1/(x-t)$ remains, and try

$$\delta=\frac{4\sigma}{E'}\sqrt{a^2-x^2},\qquad b=\frac{4\sigma}{E'}\frac{x}{\sqrt{a^2-x^2}}.$$

Since $t/(x-t)=-1+x/(x-t)$, the stress integral is

$$\mathrm P\!\!\int_{-a}^{a}\frac{t\,dt}{\sqrt{a^2-t^2}\,(x-t)}
=-\pi+x\,\mathrm P\!\!\int_{-a}^{a}\frac{dt}{\sqrt{a^2-t^2}\,(x-t)}.$$

With $t=a\cos\phi$ and $x=a\cos\theta$, the last integrand has the antiderivative

$$\frac1{a\sin\theta}\ln\left|\frac{\sin[(\phi-\theta)/2]}{\sin[(\phi+\theta)/2]}\right|.$$

It vanishes at $\phi=0$ and $\phi=\pi$, and its divergences on the two sides of $\phi=\theta$ cancel. The added stress is therefore $(E'/4\pi)(4\sigma/E')(-\pi)=-\sigma$, as required. The half $0<x<a$ releases

$$W=\frac\sigma2\,\frac{4\sigma}{E'}\,\frac{\pi a^2}{4}=\frac\pi2\frac{\sigma^2a^2}{E'},$$

which would correspond to $Z=\pi/2\approx1.57$.

With the free surface, the equation is solved numerically. Set $a=1$, $t=(1+q)/2$ and

$$b=\frac{\sigma}{E'}\sqrt{\frac{1+q}{1-q}}\,f(q),$$

which contains the inverse-square-root growth at the tip. With $q=\cos\phi$, the integral becomes a sum over angles $\phi_k=(2k-1)\pi/(2n+1)$. The equation is imposed at angles $2j\pi/(2n+1)$, midway between them, so that the large contributions on either side of the pole cancel. This gives $n$ linear equations:

$$\sum_{k=1}^n\omega_kK(x_j,t_k)f_k=-4\pi,\qquad
\omega_k=\frac{\pi(1+\cos\phi_k)}{2n+1}.$$

Exchanging the order of integration gives $\int_0^a\delta\,dx=\int_0^at\,b(t)\,dt$, so $Z=\frac12\sum_k\omega_kt_kf_k$. With $n=400$ the result is

$$Z=1.976.$$

This is 26% above $\pi/2$: the free surface lets the crack open further.

## Scratches and channels

The same calculation describes a long surface scratch of depth $a<h$. It has released $W(a)=Z\sigma^2a^2/E'$ per unit length. If it deepens along its whole length, the release per new area is

$$G_{\rm 2D}(a)=\frac{dW}{da}=\frac{2Z\sigma^2a}{E'}.$$

Its average over $0<a<h$ is the channel value $Z\sigma^2h/E'$. Its value at $a=h$ is twice as large.

For equal elastic constants, setting $G_{\rm 2D}=\Gamma$ gives a starting depth $a=h_c/2$, whatever the thickness of the film that contains the scratch. Growth is then unstable, because $G_{\rm 2D}$ rises with $a$. In a film with $h_c/2<h<h_c$, a sufficiently deep long scratch can therefore cut down to the interface, although its ends cannot run on as channels while the substrate stays intact. A stiffer substrate changes this picture: it lowers $G_{\rm 2D}$, which falls towards zero as the tip comes very close to the interface. A deeper scratch is then needed. In continuum theory it stops just short of the substrate, but for a mild contrast such as GaAs on silicon the fall is very slow. In a film close to its critical thickness the predicted gap is then smaller than an atomic spacing, and the theory cannot say whether the crack stops before the interface. In a thinner film the driving force has less margin over $\Gamma$, and the predicted gap widens to nanometres or more.

## Thermal stress in a cubic film

Let the temperature fall by $\Delta T>0$, and let $\Delta\alpha$ be the film's expansion coefficient minus the substrate's. A thick substrate imposes its own contraction, which leaves an elastic film strain $\varepsilon=\Delta\alpha\,\Delta T$. A positive value means tension.

For a (001) film with cubic elastic constants $C_{ij}$, the in-plane strains are $\varepsilon_1=\varepsilon_2=\varepsilon$. The free surface requires $2C_{12}\varepsilon+C_{11}\varepsilon_3=0$. Substituting $\varepsilon_3=-2C_{12}\varepsilon/C_{11}$ into $\sigma=(C_{11}+C_{12})\varepsilon+C_{12}\varepsilon_3$ gives

$$\sigma=M\varepsilon,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}.$$

GaAs cleaves on {110} planes, so we need the modulus across such a crack. Apply a strain $e$ along [110] and none along the channel. In the cube axes $\varepsilon_1=\varepsilon_2=\varepsilon_{12}=e/2$, where $\varepsilon_{12}$ is the tensor shear strain. Zero normal stress gives $\varepsilon_3=-C_{12}e/C_{11}$. The stress along [110] is $\frac12(\sigma_1+\sigma_2)+\sigma_{12}$, with $\sigma_{12}=C_{44}e$. Dividing by $e$,

$$E'=\frac{C_{11}+C_{12}+2C_{44}}2-\frac{C_{12}^2}{C_{11}}.$$

In terms of strain, $h_c=\Gamma E'/(ZM^2\varepsilon^2)$. At fixed stress and elastic contrast, a stiffer film has a larger critical thickness. At fixed mismatch strain, scaling all moduli up makes it smaller, because the stress rises too.

## GaAs on silicon

The following inputs are rough typical values. For GaAs take $C_{11},C_{12},C_{44}=119,54,59$ GPa and $\Gamma=1.7$ J/m². Let the layer cool from 925 K to 300 K with a mean $\Delta\alpha=3.0\times10^{-6}$ K⁻¹. Then

$$M=119+54-\frac{2(54)^2}{119}=124.0\ \text{GPa},$$
$$E'=\frac{119+54+118}{2}-\frac{54^2}{119}=121.0\ \text{GPa}.$$

The strain is $3.0\times10^{-6}\times625=0.1875\%$, and the stress is $\sigma=232.5$ MPa. Using the equal-solid value of $Z$,

$$h_c=\frac{1.7\times121.0\times10^9}{1.976\,(232.5\times10^6)^2}\ \text{m}=1.93\ \mu\text{m}.$$

With the same equal-solid assumption, a long scratch starts to deepen at 0.96 µm. The stiffer silicon raises this depth.

A thicker film reaches its threshold before cooling is complete. Since stress is proportional to the temperature drop, the drop needed is $\Delta T\sqrt{h_c/h}$. For $h=4$ µm it is $625\sqrt{1.93/4}\approx434$ K, so the threshold is reached at about 491 K.

**Elastic contrast and anisotropy.** Silicon is stiffer; take its constants as 166, 64 and 80 GPa. A finite-element calculation with cubic elasticity gives the energy lost on opening the crack. It uses bilinear rectangles refined towards the tip, in a region extending $60h$ sideways and down. For equal isotropic solids it gives $Z=1.968$, which is 0.4% below the integral-equation value. For GaAs on GaAs it gives 1.870, and for GaAs on silicon 1.665. The last value raises $h_c$ to 2.29 µm. Because this mesh reads $Z$ a few tenths of a percent low, the rise over the equal-solid estimate is 18 to 19%, and about 5 points of it come from the anisotropy of GaAs alone.

The direction of the substrate effect follows from an energy principle. The released energy is the maximum, over admissible displacements, of $\int\sigma\delta\,dx-U$, where $U$ is the strain energy of those displacements. At the solution $\int\sigma\delta\,dx=2U$, so the maximum is $W$. Silicon has larger $C_{11}+2C_{12}$, $C_{11}-C_{12}$ and $C_{44}$, so replacing a GaAs substrate by silicon raises $U$ for every strain in the substrate. The maximum, and hence $Z$, must fall.

## When the substrate cracks too

At $h=h_c$ and for equal elastic constants, a crack reaching the interface has $G_{\rm 2D}=2\Gamma$. Whether it stops there depends on the substrate's fracture energy $\Gamma_s$. Let the total depth be $Ah$, and write the released energy as $w(A)\sigma^2h^2/E'$. The channel balance becomes

$$w(A)\frac{\sigma^2h^2}{E'}=\Gamma h+\Gamma_sh(A-1),$$
$$h=\frac{\Gamma E'}{\sigma^2}\,\frac{1+\rho(A-1)}{w(A)},\qquad \rho=\frac{\Gamma_s}{\Gamma}.$$

The threshold is the smallest $h$ over $A\ge1$. At $A=1$, $w=Z$ and $w'=2Z$, so the logarithmic slope of $h$ is $\rho-2$. Penetration lowers the threshold if $\rho<2$.

To size the effect, we need the release $G_p$ when tension acts on the film part alone of a crack of depth $a>h$. Let $\delta_u$ and $G_u$ belong to tension along the whole crack. The tip field has a single amplitude, and the release is quadratic in it. When both loads act, the cross term in the release is therefore $2\sqrt{G_uG_p}$. By reciprocity the cross term in the energy is $\int_0^h\sigma\delta_u\,dx$. Differentiating with respect to $a$,

$$G_p=\frac1{4G_u}\left[\int_0^h\sigma\frac{\partial\delta_u}{\partial a}\,dx\right]^2.$$

The energy released at depth $Ah$ is that released at depth $h$ plus the integral of $G_p$ from there on, so

$$w(A)=Z+\frac{E'}{\sigma^2h^2}\int_h^{Ah}G_p\,da.$$
 We evaluate $w(A)$ from the numerical opening profile and find the smallest $h$. With a rough $\Gamma_s=3.0$ J/m² for silicon, $\rho=1.76$. The threshold falls by about 0.05%, and the crack enters the substrate by 0.6% of $h$. For $\rho=1$ the threshold falls by 4.8% and the total depth is $1.20h$. These figures assume equal elastic constants. Stiffer silicon reduces the energy released on entry, so for GaAs on silicon the slight penetration found at $\rho=1.76$ should not be expected.

## The estimate beside a real layer

Cracking of GaAs on silicon is a practical concern at thicknesses of roughly a few micrometres, the same scale as the estimate. The agreement should not be read more finely, because $h_c$ depends on the square of an uncertain stress. The changes below are relative to the 1.93 µm case, with $Z$ held fixed.

- **Expansion difference.** Raising $\Delta\alpha$ by 10% gives 1.59 µm; lowering it by 10% gives 2.38 µm.
- **Growth strain.** GaAs has the larger lattice constant, so incomplete relaxation during growth leaves compression. An assumed residue of 0.01% raises $h_c$ to 2.15 µm.
- **Plastic flow.** Dislocations can relax a hot layer. If stress builds up only below an assumed 700 K, the effective drop is 400 K and $h_c$ becomes 4.70 µm. This is the largest change considered here.
- **Cold use.** Cooling to 77 K with the same mean $\Delta\alpha$ lowers $h_c$ to 1.05 µm. The expansion difference need not stay constant over that range.
- **Wafer bending.** The film force $\sigma h$ per unit width compresses a free wafer of thickness $h_s$ and biaxial modulus $M_s$, and also bends it. At the wafer surface, bending adds three times the direct strain, so the film loses a fraction $4Mh/(M_sh_s)$ of its stress. For a 500 µm wafer this is about 1%, and $h_c$ rises by about 2%.

For design, the formula gives a threshold for long isolated channels under the stress actually present. The change in wafer curvature caused by an uncracked film can supply that stress at the temperature of measurement, without the uncertain thermal history. Keeping $h$ below $h_c$ at the lowest temperature of use, with a margin for the uncertainty in $\sigma^2$ and $\Gamma$, excludes running channels within the assumptions of the model, including a substrate that does not crack. It does not exclude the deepening of existing scratches, debonding or fatigue.
